# Numerical Renormalization Group for the Anderson Model: Reading the Level Flow: a program that tests the result

```python
"""Numerical renormalization group for the symmetric Anderson model.

Result under test: the rescaled many-body levels of the Wilson chain, built
site by site with truncation and fermionic signs, pass near the free-orbital
(FO), local-moment (LM) and strong-coupling (SC) free-fermion spectra.

Symbols: D = 1 half bandwidth (energy unit), LAM discretization parameter,
U repulsion, eps impurity level, Gamma = pi V^2/(2D) hybridization width,
unit(N) energy unit of the rescaled Hamiltonian whose last site is f_N,
Q charge from half filling, M = 2 Sz. Sectors are (N_up, N_down).
"""
from collections import defaultdict
from itertools import product
import numpy as np

LAM = 3.0
SITES = ((0, 0), (1, 0), (0, 1), (1, 1))
# creation on one site: (initial state, final state, amplitude), per spin
RAISE = (
    (((0, 0), (1, 0), 1), ((0, 1), (1, 1), 1)),
    (((0, 0), (0, 1), 1), ((1, 0), (1, 1), -1)),
)
STEP = ((1, 0), (0, 1))
PICKS = (((0, 1), 3), ((1, 0), 2), ((1, 2), 1), ((2, 1), 1))


def add(a, b):
    return (a[0] + b[0], a[1] + b[1])


def sub(a, b):
    return (a[0] - b[0], a[1] - b[1])


def unit(N):
    return 0.5 * (1 + 1 / LAM) * LAM ** (-(N - 1) / 2)


def chain_hop(n):
    root = np.sqrt((1 - LAM ** (-2.0 * n - 1)) * (1 - LAM ** (-2.0 * n - 3)))
    return 0.5 * (1 + 1 / LAM) * LAM ** (-n / 2) * (1 - LAM ** (-n - 1.0)) / root


def run_nrg(U, eps, V, last, window=(310, 600), string=True, onsite=True):
    """Return the spectra of all steps, final creation operators, kept counts."""
    def amp(a):
        return a if onsite else abs(a)

    def parity(r):
        return (-1) ** (r[0] + r[1]) if string else 1

    start_energy = {(0, 0): 0.0, (1, 0): eps, (0, 1): eps, (1, 1): 2 * eps + U}
    energy = {q: np.array([e / unit(-1)]) for q, e in start_energy.items()}
    create = [{lo: np.array([[float(amp(a))]]) for lo, hi, a in RAISE[s]}
              for s in (0, 1)]
    flow, kept_counts = [], []
    for N in range(last + 1):
        t = (V if N == 0 else chain_hop(N - 1)) / unit(N)
        place, size = defaultdict(dict), defaultdict(int)
        for r, levels in energy.items():
            for s in SITES:
                q = add(r, s)
                place[q][s] = slice(size[q], size[q] + len(levels))
                size[q] += len(levels)
        spectrum, vectors = {}, {}
        for q, parts in place.items():
            H = np.zeros((size[q], size[q]))
            for s, sl in parts.items():
                idx = np.arange(sl.start, sl.stop)
                H[idx, idx] = np.sqrt(LAM) * energy[sub(q, s)]
            for spin in (0, 1):
                for lo, hi, a in RAISE[spin]:
                    r = sub(q, hi)
                    if lo in parts and hi in parts and r in create[spin]:
                        block = t * amp(a) * parity(r) * create[spin][r]
                        H[parts[lo], parts[hi]] += block
                        H[parts[hi], parts[lo]] += block.T
            spectrum[q], vectors[q] = np.linalg.eigh(H)
        ground = min(e[0] for e in spectrum.values())
        spectrum = {q: e - ground for q, e in spectrum.items()}
        flow.append(spectrum)
        ordered = np.sort(np.concatenate(list(spectrum.values())))
        low, high = window
        cut = np.inf
        if len(ordered) > high:      # cut at the widest gap in the window
            i = int(np.argmax(np.diff(ordered[low - 1:high + 1])))
            cut = 0.5 * (ordered[low - 1 + i] + ordered[low + i])
        energy = {}
        for q, e in spectrum.items():
            count = int(np.searchsorted(e, cut))
            if count:
                energy[q] = e[:count]
                vectors[q] = vectors[q][:, :count]
        kept_counts.append(sum(len(e) for e in energy.values()))
        create = [{}, {}]
        for spin in (0, 1):
            for q in energy:
                p = add(q, STEP[spin])
                if p not in energy:
                    continue
                op = np.zeros((len(energy[p]), len(energy[q])))
                for lo, hi, a in RAISE[spin]:
                    if lo in place[q] and hi in place[p]:
                        left = vectors[p][place[p][hi]]
                        right = vectors[q][place[q][lo]]
                        op += amp(a) * parity(sub(q, lo)) * (left.T @ right)
                create[spin][q] = op
    return flow, create, kept_counts


def anticommutator_size(create):
    """Largest element of {f_up^+, f_down^+} on the last site."""
    worst = 0.0
    for q in create[0]:
        p_up, p_dn = add(q, STEP[0]), add(q, STEP[1])
        if q in create[1] and p_up in create[1] and p_dn in create[0]:
            both = create[1][p_up] @ create[0][q] + create[0][p_dn] @ create[1][q]
            worst = max(worst, np.abs(both).max())
    return worst


def hopping_matrix(hops):
    return np.diag(hops, 1) + np.diag(hops, -1)


def fill(modes, number, local_spin=False):
    """Many-body levels from filling the modes nearest to zero energy."""
    modes = np.array(sorted(modes, key=abs)[:number])
    m, sea = len(modes), np.minimum(modes, 0).sum()
    configs = [(sum(o), np.dot(o, modes) - sea) for o in product((0, 1), repeat=m)]
    table = defaultdict(list)
    for (n_up, e_up), (n_dn, e_dn) in product(configs, repeat=2):
        for extra in ((1, -1) if local_spin else (0,)):
            table[(n_up + n_dn - m, n_up - n_dn + extra)].append(e_up + e_dn)
    return np.concatenate([np.sort(table[k])[:c] for k, c in PICKS])


def fixed_point(kind, N):
    """Selected levels for odd N; rescaled levels have converged by N = 31."""
    n = min(N, 31)
    hops = chain_hop(np.arange(n))
    if kind == "SC":
        return fill(np.linalg.eigvalsh(hopping_matrix(hops[1:])) / unit(n), 5)
    modes = np.linalg.eigvalsh(hopping_matrix(hops)) / unit(n)
    if kind == "FO":
        return fill(np.append(modes, 0.0), 5)
    return fill(modes, 4, local_spin=True)


def selected(spectrum, N):
    out = []
    for (Q, M), count in PICKS:
        total = N + 2 + Q
        out.append(spectrum[((total + M) // 2, (total - M) // 2)][:count])
    return np.concatenate(out)


def coupling(Gamma):
    return np.sqrt(2 * Gamma / np.pi)


# --- chain hoppings: Lanczos on the discretized band against the closed form
edges = LAM ** (-np.arange(61.0))
star_energy = 0.5 * (edges[:-1] + edges[1:])
star_weight = 0.5 * (edges[:-1] - edges[1:])
star_energy = np.concatenate([star_energy, -star_energy])
basis = [np.sqrt(np.concatenate([star_weight, star_weight]))]
lanczos = []
for n in range(9):
    new = star_energy * basis[-1]
    for repeat in range(2):
        for old in basis:
            new = new - old * (old @ new)
    lanczos.append(np.linalg.norm(new))
    basis.append(new / lanczos[-1])
hop_error = np.max(np.abs(np.array(lanczos) / chain_hop(np.arange(9)) - 1))
assert hop_error < 1e-8
print(f"Lambda = {LAM:.1f}; t_0, t_1, t_2 = "
      + ", ".join(f"{chain_hop(n):.6f}" for n in range(3)) + " D")
print(f"hoppings t_0..t_8, largest relative error: {hop_error:.1e}")

# --- signs: four sites against a full Jordan-Wigner matrix
U4, eps4, V4 = 0.4, -0.15, 0.3
lower, flip = np.array([[0.0, 1.0], [0.0, 0.0]]), np.diag([1.0, -1.0])
ops = []
for j in range(8):
    op = np.eye(1)
    for k in range(8):
        op = np.kron(op, flip if k < j else lower if k == j else np.eye(2))
    ops.append(op)
num = [c.T @ c for c in ops]
H4 = eps4 * (num[0] + num[1]) + U4 * num[0] @ num[1]
for site, t in enumerate((V4, chain_hop(0), chain_hop(1))):
    for spin in (0, 1):
        term = t * ops[2 * site + spin].T @ ops[2 * site + 2 + spin]
        H4 = H4 + term + term.T
exact = np.linalg.eigvalsh(H4)
exact = exact - exact[0]
print(f"four-site test: U = {U4} D, eps = {eps4} D, V = {V4} D")
sign_error, sign_anti = {}, {}
for name, string, onsite in (("all signs", True, True),
                             ("no signs", False, False),
                             ("string omitted", False, True)):
    flow4, create4, _ = run_nrg(U4, eps4, V4, 2, string=string, onsite=onsite)
    mine = np.sort(np.concatenate(list(flow4[-1].values()))) * unit(2)
    sign_error[name] = np.max(np.abs(mine - exact))
    sign_anti[name] = anticommutator_size(create4)
    print(f"  {name}: level error {sign_error[name]:.1e} D, "
          f"anticommutator {sign_anti[name]:.1e}")
assert sign_error["all signs"] < 1e-10 and sign_anti["all signs"] < 1e-10
assert sign_error["no signs"] < 1e-10 and sign_anti["no signs"] > 0.1
assert sign_error["string omitted"] > 1e-3

# --- truncation: U = 0 against filling of exact one-particle levels
N0, Gamma0 = 21, 1e-3
hops0 = np.append(coupling(Gamma0), chain_hop(np.arange(N0)))
free = fill(np.linalg.eigvalsh(hopping_matrix(hops0)) / unit(N0), 5)
trunc_error = []
print(f"U = 0 test: Gamma = {Gamma0} D, N = {N0}")
for window in ((80, 160), (310, 600)):
    flow0, _, kept0 = run_nrg(0.0, 0.0, coupling(Gamma0), N0, window)
    trunc_error.append(np.max(np.abs(selected(flow0[N0], N0) - free)))
    print(f"  {min(kept0[3:])} to {max(kept0[3:])} states kept: "
          f"level error {trunc_error[-1]:.1e} omega_N")
assert trunc_error[1] < 0.02 and trunc_error[1] < trunc_error[0]

# --- fixed-point spectra no longer depend on the chain length
drift = max(np.max(np.abs(fixed_point(k, 29) - fixed_point(k, 31)))
            for k in ("FO", "LM", "SC"))
assert drift < 1e-5

# --- very weak hybridization: charge excitation and exchange splitting
U = 1e-3
weak_Gamma, N_fo, N_lm = 1e-3 * U, 7, 21
weak_V = coupling(weak_Gamma)
weak, _, _ = run_nrg(U, -U / 2, weak_V, N_lm)
charge = selected(weak[N_fo], N_fo)[3]
charge_formula = U / (2 * unit(N_fo))
levels = selected(weak[N_lm], N_lm)
splitting = levels[5] - levels[3]
mode_energy, mode_vector = np.linalg.eigh(hopping_matrix(chain_hop(np.arange(N_lm))))
first = (N_lm + 1) // 2              # lowest positive level of the even chain
J = 8 * weak_V ** 2 / U
split_formula = J * mode_vector[0, first] ** 2 / unit(N_lm)
weak_distance = np.max(np.abs(levels - fixed_point("LM", N_lm)))
print(f"weak hybridization: Gamma = {weak_Gamma:.1e} D, J = {J:.5f} D")
print(f"  charge level, N = {N_fo}: NRG {charge:.5f}, "
      f"U/(2 omega_N) {charge_formula:.5f}")
print(f"  triplet - singlet, N = {N_lm}: NRG {splitting:.6f}, "
      f"formula {split_formula:.6f} omega_N")
print(f"  largest distance from LM, N = {N_lm}: {weak_distance:.4f} omega_N")
assert abs(charge / charge_formula - 1) < 0.05
# third-order logarithms are of the order of a per cent; truncation is far smaller
assert abs(splitting / split_formula - 1) < 0.05
assert weak_distance < 0.02

# --- main flow
Gamma, last = U / 25, 55
V = coupling(Gamma)
flow, _, kept = run_nrg(U, -U / 2, V, last)
print(f"main flow: U = {U} D, Gamma = {Gamma:.1e} D, V = {V:.6f} D")
print(f"  states kept from N = 3 on: {min(kept[3:])} to {max(kept[3:])}")
odd = np.arange(3, last + 1, 2)
data = {N: selected(flow[N], N) for N in odd}
distance = {N: {k: np.max(np.abs(data[N] - fixed_point(k, N)))
                for k in ("FO", "LM", "SC")} for N in odd}
print("levels in omega_N; E(Q,M) lowest in sector; d = largest distance")
print(" N   omega_N/D   E(1,0)  E(1,2)   d_FO   d_LM   d_SC")
for N in (3, 5, 7, 9, 11, 13, 15, 17, 21, 25, 29, 31, 33, 35, 37, 39, 41, 45, 55):
    d = distance[N]
    print(f"{N:2d}  {unit(N):.3e}  {data[N][3]:7.4f} {data[N][5]:7.4f} "
          f"{d['FO']:6.3f} {d['LM']:6.3f} {d['SC']:6.3f}")
print("levels: three of (0,1), two of (1,0), one of (1,2), one of (2,1)")
for kind, N in (("FO", 5), ("LM", 21), ("SC", 55)):
    print(f"  {kind} fixed point: "
          + " ".join(f"{abs(x):.4f}" for x in fixed_point(kind, N)))
    print(f"  NRG, N = {N:2d}:    " + " ".join(f"{abs(x):.4f}" for x in data[N]))
    assert min(distance[N], key=distance[N].get) == kind
assert distance[5]["FO"] < 0.05
assert distance[55]["SC"] < 0.02

# --- the exchange splitting grows along the local-moment region
growth = np.array([data[N][5] - data[N][3] for N in range(19, 32, 2)])
assert growth[0] > 0 and np.all(np.diff(growth) > 0)
print(f"triplet - singlet: {growth[0]:.4f} at N = 19, "
      f"{growth[-1]:.4f} at N = 31 (omega_N)")

# --- crossovers: the (1,0) level passes half of its local-moment value
half = 0.5 * fixed_point("LM", 31)[3]
track = np.array([data[N][3] for N in odd]) - half
crossings = [odd[i] - 2 * track[i] / (track[i + 1] - track[i])
             for i in range(len(odd) - 1) if track[i] * track[i + 1] < 0]
assert len(crossings) == 2
for name, N in zip(("FO to LM", "LM to SC"), crossings):
    print(f"crossover {name}: N = {N:.1f}, omega_N = {unit(N):.2e} D")

print("done: every assertion held")
```

Running it gives:

```
Lambda = 3.0; t_0, t_1, t_2 = 0.554700, 0.349371, 0.214482 D
hoppings t_0..t_8, largest relative error: 2.2e-16
four-site test: U = 0.4 D, eps = -0.15 D, V = 0.3 D
  all signs: level error 7.2e-15 D, anticommutator 2.2e-15
  no signs: level error 7.6e-15 D, anticommutator 1.2e+00
  string omitted: level error 4.3e-01 D, anticommutator 1.6e-15
U = 0 test: Gamma = 0.001 D, N = 21
  80 to 146 states kept: level error 3.8e-05 omega_N
  328 to 584 states kept: level error 2.2e-08 omega_N
weak hybridization: Gamma = 1.0e-06 D, J = 0.00509 D
  charge level, N = 7: NRG 0.02025, U/(2 omega_N) 0.02025
  triplet - singlet, N = 21: NRG 0.003813, formula 0.003782 omega_N
  largest distance from LM, N = 21: 0.0038 omega_N
main flow: U = 0.001 D, Gamma = 4.0e-05 D, V = 0.005046 D
  states kept from N = 3 on: 321 to 584
levels in omega_N; E(Q,M) lowest in sector; d = largest distance
 N   omega_N/D   E(1,0)  E(1,2)   d_FO   d_LM   d_SC
 3  2.222e-01   0.0022  0.8037  0.002  0.801  1.041
 5  7.407e-02   0.0067  0.8008  0.007  0.794  0.940
 7  2.469e-02   0.0201  0.8010  0.021  0.780  0.909
 9  8.230e-03   0.0597  0.8027  0.063  0.740  0.898
11  2.743e-03   0.1727  0.8070  0.184  0.627  0.890
13  9.145e-04   0.4455  0.8155  0.499  0.371  0.881
15  3.048e-04   0.6487  0.8269  0.754  0.190  0.869
17  1.016e-04   0.6691  0.8373  0.787  0.166  0.859
21  1.129e-05   0.6458  0.8533  0.799  0.190  0.842
25  1.254e-06   0.5972  0.8735  0.802  0.241  0.822
29  1.394e-07   0.5114  0.9125  0.804  0.322  0.783
31  4.646e-08   0.4435  0.9493  0.807  0.375  0.746
33  1.549e-08   0.3514  1.0120  0.813  0.449  0.684
35  5.162e-09   0.2372  1.1241  0.827  0.563  0.572
37  1.721e-09   0.1263  1.3047  0.850  0.674  0.443
39  5.736e-10   0.0532  1.4994  0.873  0.747  0.253
41  1.912e-10   0.0195  1.6190  0.887  0.819  0.105
45  2.124e-11   0.0023  1.6866  0.895  0.887  0.013
55  8.742e-14   0.0000  1.6957  0.896  0.896  0.000
levels: three of (0,1), two of (1,0), one of (1,2), one of (2,1)
  FO fixed point: 0.0000 0.8004 0.8004 0.0000 0.8004 0.8004 0.8004
  NRG, N =  5:    0.0000 0.8075 0.8075 0.0067 0.8008 0.8008 0.8075
  LM fixed point: 0.0000 1.6001 1.6001 0.8000 0.8000 0.8000 1.6001
  NRG, N = 21:    0.0000 1.4103 1.5995 0.6458 0.8533 0.8533 1.5995
  SC fixed point: 0.0000 1.6958 1.6958 0.0000 1.6958 1.6958 1.6958
  NRG, N = 55:    0.0000 1.6957 1.6957 0.0000 1.6957 1.6957 1.6957
triplet - singlet: 0.1842 at N = 19, 0.5058 at N = 31 (omega_N)
crossover FO to LM: N = 12.7, omega_N = 1.10e-03 D
crossover LM to SC: N = 31.9, omega_N = 2.77e-08 D
done: every assertion held
```
